# Thermal Stress in a Film Cooled on a Thick Substrate: verification in Python

```python
"""Thermal stress of a thin film bonded to a thick substrate.

Result under test: a film relaxed at growth temperature has, after a
temperature change dT, the equal in-plane stress
    stress = -M * (a_film - a_sub) * dT      (tension positive),
with M = E/(1-nu) the biaxial modulus, E Young's modulus, nu Poisson's
ratio and a_film, a_sub the linear expansion coefficients.
Also tested: the loss of stress to a finite substrate, the curvature
of the wafer, and the energy density released beside a long crack.
Material parameters are illustrative values, not data for a real pair.
"""
import numpy as np
from scipy.optimize import minimize

# Inputs in SI units
M_film = 450e9
nu = 0.2
a_film = 5.6e-6
a_sub = 3.6e-6
dT = -1000.0
M_sub = 180e9
h_film = 0.5e-6
h_sub = 700e-6
fracture_energy = 4.0

# Derived formulas
E_film = M_film * (1 - nu)
strain = -(a_film - a_sub) * dT
stress = M_film * strain
thinning = -2 * nu / (1 - nu) * strain

# Three-dimensional isotropic stiffness for the normal components
lame = E_film * nu / ((1 + nu) * (1 - 2 * nu))
shear = E_film / (2 * (1 + nu))
C = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)


def film_from_stiffness(temp_change):
    """Impose substrate length in the plane, free the top surface."""
    in_plane = (a_sub - a_film) * temp_change
    normal = -(C[2, 0] + C[2, 1]) * in_plane / C[2, 2]
    elastic = np.array([in_plane, in_plane, normal])
    return C @ elastic, elastic


s3, e3 = film_from_stiffness(dT)
assert abs(s3[0] / stress - 1) < 1e-10
assert abs(s3[1] / stress - 1) < 1e-10
assert abs(s3[2]) < 1e-8 * stress
assert abs(e3[2] / thinning - 1) < 1e-10
assert abs(s3[0] - 0.9e9) < 1.0
assert film_from_stiffness(-dT)[0][0] < 0


def bilayer(thickness):
    """Mean film stress and strain gradient of a free bilayer.

    Total strain is e0 + k*z, with z measured from mid-substrate.
    Net force and net moment vanish; integrals by Gauss quadrature.
    """
    nodes, weights = np.polynomial.legendre.leggauss(4)
    layers = [(-h_sub / 2, h_sub / 2, M_sub, a_sub),
              (h_sub / 2, h_sub / 2 + thickness, M_film, a_film)]
    A = np.zeros((2, 2))
    b = np.zeros(2)
    for low, high, modulus, alpha in layers:
        z = (low + high) / 2 + (high - low) / 2 * nodes
        w = (high - low) / 2 * weights * modulus
        # Scaled coordinate keeps the equations well conditioned
        u = z / h_sub
        A += np.array([[np.sum(w), np.sum(w * u)],
                       [np.sum(w * u), np.sum(w * u * u)]])
        b += alpha * dT * np.array([np.sum(w), np.sum(w * u)])
    e0, k_scaled = np.linalg.solve(A, b)
    k = k_scaled / h_sub
    z_mid = h_sub / 2 + thickness / 2
    mean_stress = M_film * (e0 + k * z_mid - a_film * dT)
    return mean_stress, k


finite_stress, gradient = bilayer(h_film)
loss_numeric = 1 - finite_stress / stress
loss_formula = 4 * M_film * h_film / (M_sub * h_sub)
curvature = 6 * stress * h_film / (M_sub * h_sub**2)
assert abs(loss_numeric / loss_formula - 1) < 0.02  # next order in h/H
assert gradient < 0  # the film side is the shorter, concave side
assert abs(-gradient / curvature - 1) < 0.02        # next order in h/H
thin_loss = 1 - bilayer(h_film / 100)[0] / stress
assert abs(thin_loss / (loss_formula / 100) - 1) < 1e-3

# Energy released when one in-plane stress is removed
before = 0.5 * e3 @ C @ e3


def scaled_energy(x):
    """Energy over its starting value; strain along crack is fixed."""
    e = strain * np.array([x[0], 1.0, x[1]])
    return 0.5 * e @ C @ e / before


relaxed = minimize(scaled_energy, [1.0, 0.0], method="BFGS",
                   options={"gtol": 1e-7})
released_numeric = before * (1 - relaxed.fun)
released = stress**2 * (1 + nu) / (2 * M_film)
assert abs(before / (stress**2 / M_film) - 1) < 1e-10
assert abs(released_numeric / released - 1) < 1e-6

# Crack estimate: strips of width c*h relax on both sides.
# c is about one for a rigid substrate, about two for equal elastic
# constants and about three for the softer substrate used here, so
# both critical thicknesses below are too large for this substrate.
drive = {c: 2 * c * h_film * released for c in (1, 2)}
h_crit = {c: fracture_energy / (2 * c * released) for c in (1, 2)}
assert h_film < min(h_crit.values())

# Sizes of neglected effects
alpha_error = 0.5e-6
modulus_error = 0.05
extra_strain = 1e-4
ds_alpha = M_film * alpha_error * abs(dT)
ds_modulus = modulus_error * stress
ds_strain = M_film * extra_strain
# Mean expansion coefficients are referred to the length at growth;
# another reference length changes the size and sign of this effect
exact_strain = (1 + a_sub * dT) / (1 + a_film * dT) - 1
ratio_effect = exact_strain / strain - 1
assert 0 < ratio_effect < 0.01

print("INPUTS (illustrative values)")
print(f"Film biaxial modulus: {M_film/1e9:.0f} GPa")
print(f"Film Poisson ratio: {nu:.1f}")
print(f"Film expansion coefficient: {a_film:.1e} per K")
print(f"Substrate expansion coefficient: {a_sub:.1e} per K")
print(f"Excess expansion of film: {a_film-a_sub:.1e} per K")
print(f"Temperature change: {dT:.0f} K")
print(f"Substrate biaxial modulus: {M_sub/1e9:.0f} GPa")
print(f"Film thickness: {h_film*1e6:.1f} um")
print(f"Substrate thickness: {h_sub*1e6:.0f} um")
print(f"Fracture energy: {fracture_energy:.1f} J/m2")
print("RESULTS")
print(f"Free film thermal strain: {a_film*dT:.4f}")
print(f"Free substrate thermal strain: {a_sub*dT:.4f}")
print(f"Elastic in-plane strain: {strain:.4f}")
print(f"Film stress, formula: {stress/1e9:.3f} GPa")
print(f"Film stress, 3D stiffness: {s3[0]/1e9:.3f} GPa")
print(f"Elastic strain across thickness: {thinning:.4f}")
print(f"Young's modulus: {E_film/1e9:.0f} GPa")
print(f"Wrong uniaxial stress E*strain: {E_film*strain/1e9:.3f} GPa")
print(f"Wafer curvature, formula: {curvature:.4f} per m")
print(f"Wafer curvature, bilayer: {-gradient:.4f} per m")
print(f"Radius of curvature, formula: {1/curvature:.1f} m")
print("CRACKING ESTIMATE (the softer substrate used here has a larger c)")
print(f"Stored energy density: {before/1e6:.2f} MJ/m3")
print(f"Released energy density: {released/1e6:.2f} MJ/m3")
for c in (1, 2):
    print(f"Energy per crack area, c={c}: {drive[c]:.2f} J/m2")
    print(f"Critical film thickness, c={c}: {h_crit[c]*1e6:.2f} um")
print("NEGLECTED EFFECTS")
print(f"Assumed error of excess expansion: {alpha_error:.1e} per K")
print(f"  resulting stress change: {ds_alpha/1e9:.3f} GPa")
print(f"Assumed modulus error: {100*modulus_error:.0f} percent")
print(f"  resulting stress change: {ds_modulus/1e9:.3f} GPa")
print(f"Assumed leftover or plastic strain: {extra_strain:.1e}")
print(f"  resulting stress change: {ds_strain/1e9:.3f} GPa")
print(f"Substrate loss, formula: {100*loss_formula:.3f} percent")
print(f"Substrate loss, bilayer: {100*loss_numeric:.3f} percent")
print(f"Film stress, bilayer: {finite_stress/1e9:.4f} GPa")
print(f"Length ratio raises strain (growth-length basis): {100*ratio_effect:.2f} percent")
print("all good")
```

Printed output:

```
INPUTS (illustrative values)
Film biaxial modulus: 450 GPa
Film Poisson ratio: 0.2
Film expansion coefficient: 5.6e-06 per K
Substrate expansion coefficient: 3.6e-06 per K
Excess expansion of film: 2.0e-06 per K
Temperature change: -1000 K
Substrate biaxial modulus: 180 GPa
Film thickness: 0.5 um
Substrate thickness: 700 um
Fracture energy: 4.0 J/m2
RESULTS
Free film thermal strain: -0.0056
Free substrate thermal strain: -0.0036
Elastic in-plane strain: 0.0020
Film stress, formula: 0.900 GPa
Film stress, 3D stiffness: 0.900 GPa
Elastic strain across thickness: -0.0010
Young's modulus: 360 GPa
Wrong uniaxial stress E*strain: 0.720 GPa
Wafer curvature, formula: 0.0306 per m
Wafer curvature, bilayer: 0.0304 per m
Radius of curvature, formula: 32.7 m
CRACKING ESTIMATE (the softer substrate used here has a larger c)
Stored energy density: 1.80 MJ/m3
Released energy density: 1.08 MJ/m3
Energy per crack area, c=1: 1.08 J/m2
Critical film thickness, c=1: 1.85 um
Energy per crack area, c=2: 2.16 J/m2
Critical film thickness, c=2: 0.93 um
NEGLECTED EFFECTS
Assumed error of excess expansion: 5.0e-07 per K
  resulting stress change: 0.225 GPa
Assumed modulus error: 5 percent
  resulting stress change: 0.045 GPa
Assumed leftover or plastic strain: 1.0e-04
  resulting stress change: 0.045 GPa
Substrate loss, formula: 0.714 percent
Substrate loss, bilayer: 0.710 percent
Film stress, bilayer: 0.8936 GPa
Length ratio raises strain (growth-length basis): 0.56 percent
all good
```
